\section*{Polarization sets the field, not the supply, of channel electrons}

\section{A density with no source}

Take the polarization step at an AlGaN/GaN interface, divide it by the electron charge, and call the result the channel density. For a step of $2.0\ \mu\mathrm{C/cm^2}$ this gives $1.25\times10^{13}\ \mathrm{cm^{-2}}$. The recipe predicts the same density under a barrier 4 nm thick as under one 25 nm thick. It gives no reason why a gate can empty the channel, since the gate does not remove the polarization step. It also leaves no positive charge behind when the electrons appear, so the books do not balance.

The belief behind the recipe is that polarization creates the electrons of an undoped high-electron-mobility transistor (HEMT). It has something in its favour. The channel forms without intentional dopants, it lies at the positive polarization charge, and its density is often of the same size as that charge divided by $e$. What has to be separated is the field that attracts electrons from the source that supplies them.

\section{Bound charge sums to zero}

Gaussian units are used in the algebra, with $e>0$. Polarization $\mathbf P$ gives a volume charge $-\nabla\cdot\mathbf P$ and a surface charge $\mathbf P\cdot\hat{\mathbf n}$, with $\hat{\mathbf n}$ the outward normal. For a finite crystal the total is
\begin{equation}
Q_{\rm bound}=-\int\nabla\cdot\mathbf P\,dV+\oint\mathbf P\cdot\hat{\mathbf n}\,dA=0,
\end{equation}
because the divergence theorem makes the two integrals equal. The result holds for any smooth profile, and for abrupt layers as the limit of steep smooth ones.

Let $z$ point from the surface into the crystal. A barrier fills $0<z<t$ and a buffer lies below it. Their polarizations at zero field, $P_b$ and $P_c$, both point along $+z$, as in a metal-face nitride, and $\sigma=P_b-P_c>0$. The charge on a plane is the polarization before it minus the polarization after it:
\begin{align}
\text{front surface:}\quad &0-P_b=-P_b,\\
\text{interface:}\quad &P_b-P_c=+\sigma,\\
\text{back surface:}\quad &P_c-0=+P_c .
\end{align}
The sum is $-P_b+(P_b-P_c)+P_c=0$. With the rough values $P_b=5.0$ and $P_c=3.0\ \mu\mathrm{C/cm^2}$, the three charges are $-5.0$, $+2.0$ and $+3.0\ \mu\mathrm{C/cm^2}$.

The positive interface charge is therefore one part of a neutral set. Nor is it mobile: it comes from displaced ions and distorted filled bands. Shifting the charge of a filled band does not put an electron into the conduction band.

\section{What must balance the channel}

Call all charge not due to polarization free, even if it is trapped. Let $N$ be the number of channel electrons per area, $Q_{\rm front}$ the free charge at the surface and $Q_{\rm back}$ that at the back. Assume no electric field outside the crystal or deep in the buffer, and no other free charge. Barrier and buffer share the dielectric constant $\varepsilon$, so in each layer
\begin{equation}
D=\varepsilon E+4\pi P,\qquad \frac{dD}{dz}=4\pi\rho_{\rm free},
\end{equation}
where $P$ is $P_b$ or $P_c$ and the response to the field is contained in $\varepsilon$.

Outside, $D=0$. Crossing the front charge gives $D=4\pi Q_{\rm front}$ in the barrier. Crossing the channel subtracts $4\pi eN$. In the buffer $E=0$, so $D=4\pi P_c$ there. Hence
\begin{equation}
4\pi Q_{\rm front}-4\pi eN=4\pi P_c
\quad\Longrightarrow\quad Q_{\rm front}=P_c+eN .
\label{front}
\end{equation}
At the back, $D$ returns from $4\pi P_c$ to zero, which requires $Q_{\rm back}=-P_c$. The free charges add up to $(P_c+eN)-eN-P_c=0$.

The pair $\pm P_c$ compensates the buffer's own polarization. Without any free charge, $D$ would vanish everywhere and the buffer field would have magnitude $4\pi P_c/\varepsilon$. For $\varepsilon=9.5$ this is 3.57 MV/cm, or 357 V across one micrometre, far more than a band gap of a few electronvolts can sustain. The remaining part of (\ref{front}) is the point at issue: each channel electron is matched by one extra positive charge $+e$ at the front. Polarization cannot provide it, since its charges already cancel among themselves.

\section{What polarization does}

Insert (\ref{front}) into the barrier relation $\varepsilon E+4\pi P_b=4\pi Q_{\rm front}$:
\begin{equation}
\varepsilon E=4\pi(P_c+eN-P_b)
\quad\Longrightarrow\quad
E=-\frac{4\pi(\sigma-eN)}{\varepsilon}.
\end{equation}
An electron's potential energy has slope $dU/dz=eE$. For $eN<\sigma$ the barrier band edge therefore falls from the surface to the interface, by $4\pi e(\sigma-eN)t/\varepsilon$. This drop reduces the energy needed to move an electron from the surface to the channel. The transfer becomes favourable only when the drop exceeds the cost that the move would have with flat bands.

Let the source be donor-like surface states at depth $E_D$ below the barrier conduction-band edge. The buffer edge lies $\Delta E_c$ below the barrier edge at the interface. With flat bands, moving one electron from donor to channel costs $E_D-\Delta E_c$. If the kinetic and confinement energy in the channel is neglected, the energy per area is this cost plus the field energy $\varepsilon E^2t/8\pi$:
\begin{equation}
W(N)=\frac{2\pi t}{\varepsilon}(\sigma-eN)^2+N(E_D-\Delta E_c).
\end{equation}
Its derivative is
\begin{equation}
\frac{dW}{dN}=-\frac{4\pi et}{\varepsilon}(\sigma-eN)+E_D-\Delta E_c ,
\end{equation}
and its second derivative, $4\pi e^2t/\varepsilon$, is positive, so a zero of the slope is a minimum. At $N=0$ the slope becomes negative only when $t$ exceeds
\begin{equation}
t_{\rm cr}=\frac{\varepsilon(E_D-\Delta E_c)}{4\pi e\sigma}.
\end{equation}
In a thinner barrier the minimum is at $N=0$: the polarization is present and the channel is empty. In a thicker one, setting the slope to zero gives
\begin{equation}
\sigma-eN=\frac{\varepsilon(E_D-\Delta E_c)}{4\pi et}=\sigma\frac{t_{\rm cr}}{t}
\quad\Longrightarrow\quad
eN=\sigma\left(1-\frac{t_{\rm cr}}{t}\right).
\label{simple}
\end{equation}

Equation (\ref{simple}) shows why the belief tempts. For $t\gg t_{\rm cr}$ the density approaches $\sigma/e$, and the number of donors does not appear. It is missing because the donors were assumed plentiful, not because they are unnecessary.

\section{The number for a 20 nm barrier}

Take $\Delta E_c=0.35$ eV, $E_D=1.60$ eV, an electron mass of $0.20\,m_e$ and $5\times10^{13}$ surface donors per $\mathrm{cm^2}$. In practical units $4\pi\sigma/\varepsilon$ becomes $\sigma/(\varepsilon_0\varepsilon)$, which is 2.38 MV/cm, or 0.238 V/nm. Then
\begin{align}
t_{\rm cr}&=\frac{1.60-0.35}{0.238}\ \mathrm{nm}\approx5.3\ \mathrm{nm},\\
N&\approx1.248\times10^{13}\left(1-\frac{5.26}{20}\right)\mathrm{cm^{-2}}
=9.20\times10^{12}\ \mathrm{cm^{-2}}.
\end{align}

The channel energy lowers this value. Let $\zeta$ be the Fermi energy above the buffer edge at the interface, and $S$ the height of the barrier edge at the surface above the Fermi level. Measured from the buffer edge at the interface, the surface edge lies at $S+\zeta$. It also lies at $\Delta E_c$ plus the drop across the barrier. Equating the two,
\begin{equation}
S+\zeta=\Delta E_c+\frac{4\pi e(\sigma-eN)t}{\varepsilon}
\;\Longrightarrow\;
eN=\sigma-\frac{\varepsilon(S-\Delta E_c+\zeta)}{4\pi et}.
\label{full}
\end{equation}
A joint solution of the Schr\"odinger and Poisson equations at 300 K gives $\zeta=0.304$ eV. The full polarization drop is $0.238\times20=4.76$ eV, so $\zeta$ costs the fraction $0.304/4.76=0.064$ of $\sigma/e$, or $8.0\times10^{11}\ \mathrm{cm^{-2}}$. About one donor in six is ionized, which, with a spin degeneracy of 2 for the filled donor, places $S$ at 1.577 eV, slightly below $E_D$, and returns about $0.6\times10^{11}\ \mathrm{cm^{-2}}$. The computed density is
\begin{equation}
N=8.48\times10^{12}\ \mathrm{cm^{-2}},\qquad eN=1.36\ \mu\mathrm{C/cm^2},
\end{equation}
which is 68\% of $\sigma/e$. Equation (\ref{full}) assumes that all channel electrons lie below the interface, while 8.4\% of the computed electrons leak into the barrier; the two densities differ by about 0.2\%. On a finer grid $\zeta$ rises to 0.305 eV and the leaked share to 8.5\%, with $N$ unchanged to the digits shown. One electron mass is used in both layers; a barrier mass of $0.25\,m_e$ gives $\zeta=0.298$ eV and $N=8.50\times10^{12}\ \mathrm{cm^{-2}}$.

The free charges are now $+4.36$ at the front, $-1.36$ in the channel and $-3.00\ \mu\mathrm{C/cm^2}$ at the back. They sum to zero. The front charge exceeds $P_c$ by 1.36, the charge the electrons left behind.

\section{Remove the source and keep the polarization}

A 10 nm barrier is thicker than $t_{\rm cr}$, so its field favours transfer. With the plentiful donors above, it holds $4.99\times10^{12}\ \mathrm{cm^{-2}}$. Now hold the thickness and temperature fixed and reduce the donors to $1\times10^{12}\ \mathrm{cm^{-2}}$. The channel then holds $1.00\times10^{12}\ \mathrm{cm^{-2}}$. With three times as many donors it holds three times as many electrons. If instead the donors stay at $1\times10^{12}\ \mathrm{cm^{-2}}$ and $\sigma$ is raised by 20\%, the density remains $1.00\times10^{12}\ \mathrm{cm^{-2}}$. The donors are already empty, and the larger polarization step increases only the field.

Now remove the donors altogether, but keep the fixed surface charge $P_c$ that compensates the buffer. The same barrier then has about $2\times10^2$ electrons per $\mathrm{cm^2}$ in the 25 nm of buffer included in the calculation. This thermal remnant grows with the buffer thickness but remains negligible. The polarization recipe would have promised more than $10^{13}$.

There is a further source, which a list of donors, surface states and contacts leaves out. The filled valence band of the barrier lies a gap $E_g$ below its conduction band. If the polarization drop lifts the valence edge at the surface above the empty channel, electrons can pass from one to the other and leave holes at the surface. The threshold follows by replacing $E_D$ with $E_g$:
\begin{equation}
t_h=\frac{\varepsilon(E_g-\Delta E_c)}{4\pi e\sigma}
=\frac{4.00-0.35}{0.238}\ \mathrm{nm}\approx15.3\ \mathrm{nm}.
\end{equation}
Equilibrium densities at 300 K, in units of $10^{12}\ \mathrm{cm^{-2}}$, are:

\begin{center}
\begin{tabular}{cccc}
$t$ (nm) & Eq.~(\ref{simple}) & with donors & without donors\\
\hline
10 & 5.92 & 4.99 & $2\times10^{-10}$\\
20 & 9.20 & 8.48 & 2.66\\
25 & 9.86 & 9.25 & 4.46
\end{tabular}
\end{center}

The last column is not an exception to charge balance. At 20 nm the $2.66\times10^{12}$ electrons are matched by equally many surface holes. The holes, given a mass of $1.5\,m_e$, are placed at the surface band edge, without confinement energy. A triangular-well estimate of that energy, about 0.26 eV at threshold, would raise $t_h$ by about 1 nm and lower the 20 nm entry without donors by roughly a fifth. These are equilibrium values; the time needed for transfer across the gap has not been calculated.

\section{Gate and contacts}

Put a metal gate on the 20 nm barrier, with a Schottky barrier $\phi_B=1.30$ eV, and let the metal take the place of the surface donors. At gate voltage $V_G$ relative to the channel, the metal's Fermi level is shifted by $-eV_G$, so $S=\phi_B-eV_G$. At threshold, taken in the limit of low temperature, $N$ and $\zeta$ vanish, and (\ref{full}) gives
\begin{equation}
eV_T=\phi_B-\Delta E_c-\frac{4\pi e\sigma t}{\varepsilon}
=1.30-0.35-4.76=-3.81\ \mathrm{eV}.
\end{equation}
The computed density is $9.17\times10^{12}\ \mathrm{cm^{-2}}$ at 0 V and $4.23\times10^{12}\ \mathrm{cm^{-2}}$ at $-2$ V. At $-4.11$ V, which is 0.3 V below threshold, it is $4\times10^7\ \mathrm{cm^{-2}}$ in the 25 nm of buffer included; a thicker buffer would hold more, because these few electrons are spread through it. The value of $\sigma$ was the same throughout. The source and drain contacts carry the electrons in and out, and the gate holds the matching charge. A contact is thus a reservoir, but it does not lift the requirement of neutrality.

\section{Can the surface deliver its electrons?}

An energetically favoured transfer may still be slow. Assume an attempt rate of $10^{13}\ \mathrm{s^{-1}}$, a rough value. Thermal emission over the depth $E_D$ then takes a time
\begin{equation}
\tau=10^{-13}\ \mathrm{s}\times e^{E_D/k_BT},
\end{equation}
about $8\times10^{13}$ s at 300 K but $2\times10^{-7}$ s at 1300 K. Tunnelling out of the donor through a barrier edge of slope $eF$ has the semiclassical exponent
\begin{equation}
\frac{2}{\hbar}\int_0^{E_D/eF}\!\!\sqrt{2m(E_D-eFz)}\,dz
=\frac{4\sqrt{2m}\,E_D^{3/2}}{3\hbar eF}.
\end{equation}
The integral follows from the substitution $u=E_D-eFz$. Before transfer, $F=2.38$ MV/cm; the exponent is 26 and the time about 0.02 s. After transfer the field has fallen to 0.76 MV/cm. The electron must then cross the full 20 nm, so the integral stops at $z=t$; the exponent is 80 and the time of order $10^{22}$ s. These figures use the band-edge mass 1.6 eV deep in a 4 eV gap, which overstates the decay; a two-band dispersion lowers the exponents to about 23 and 70 and the times to about $7\times10^{-4}$ s and $10^{17}$ s.

On these two routes alone, transfer starts readily and then stalls at room temperature, while a hot crystal completes it. This suggests, as a conjecture, that the density is set during cooling after growth. Emission takes 100 s at about 540 K, where the equilibrium density is $8.56\times10^{12}\ \mathrm{cm^{-2}}$, only 1\% above the 300 K value, with $\sigma$, $E_D$ and $\Delta E_c$ held fixed. Thermally assisted tunnelling, which combines the two routes, is much faster than either alone. With the barrier above it moves more than half of the electrons within 100 s at 300 K and nine tenths in about $10^7$ s, and it lowers the temperature for 100 s at the final field to about 490 K. A two-band dispersion and the donor's Coulomb well shorten the time for nine tenths to a few days, so the stall at room temperature is only partial and the conjecture is correspondingly weak. Light, defects and contacts may open faster routes.

\section{The model beside a real device}

The parameters are rough typical values for a barrier with about one quarter aluminium, and real channels of this kind hold roughly $10^{13}\ \mathrm{cm^{-2}}$, the same size as the result. The separate values of $P_b$ and $P_c$ depend on the reference chosen for polarization. So do the division of each surface charge into bound and free parts and the field quoted for a buffer without free charge. The total charge at each surface and $N$ do not, since they depend only on the difference $P_b-P_c$, taken with one common reference. The donor density was chosen to be plentiful and is not a measured property. Real surfaces break the assumption of one sharp donor level, since treatment and passivation alter the states; at fixed $\zeta$, a change of 0.1 eV in $E_D$ moves $N$ by $2.6\times10^{11}\ \mathrm{cm^{-2}}$, or 3\%. Electron exchange, absent from this mean-field calculation, would raise $N$ by about 2\% in a thin-layer estimate, which overstates the effect; a self-consistent local-density treatment of the channel with its finite width gives about 1\%. The final barrier field is well below the roughly 3 MV/cm at which GaN breaks down, though the field before transfer, which returns when a gate empties the channel, is not far from it. Buffer traps, alloy disorder, strain relaxation and gate leakage, which grows as the gate empties the channel and the barrier field rises, are left out and have not been sized. Trapped buffer charge would enter the balance in (\ref{front}), so the positive charge matching the channel need not all lie at the surface. It must still lie somewhere, and polarization cannot supply it. The full set of values is in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Barrier, buffer polarization: 5.0, 3.0 uC/cm2
Polarization step sigma: 2.00 uC/cm2
sigma/e: 1.248e+13 cm^-2
Dielectric constant: 9.5; electron mass: 0.2 m_e
Surface-hole mass: 1.5 m_e
Band offset, donor depth, gap: 0.35, 1.6, 4.0 eV
Surface donor density: 5.0e+13 cm^-2
Zero-field bound charge, front/interface/back: -5.00, 2.00, 3.00 uC/cm2
Final bound charge with dielectric response: -4.426, 1.426, 3.000 uC/cm2
Final free charge, front/channel/back: 4.359, -1.359, -3.000 uC/cm2
Buffer field if uncompensated: 3.57 MV/cm
Voltage of that field over 1 um: 357 V
Donor threshold thickness: 5.26 nm
Valence-band threshold thickness: 15.35 nm
t=10 nm: simple 5.920e+12, with donors 4.990e+12, without 1.80e+02 cm^-2
t=20 nm: simple 9.202e+12, with donors 8.480e+12, without 2.66e+12 cm^-2
t=25 nm: simple 9.858e+12, with donors 9.246e+12, without 4.46e+12 cm^-2
Main barrier thickness: 20 nm; temperature: 300 K
Main channel density: 8.480e+12 cm^-2
Main channel charge magnitude: 1.359 uC/cm2
Main N/(sigma/e): 0.679
Surface edge above Fermi level: 1.577 eV
Channel Fermi energy zeta: 0.304 eV
Density cost of zeta: 7.99e+11 cm^-2
10 nm, donors 1e12 cm^-2: N=1.000e+12 cm^-2
10 nm, donors 3e12 cm^-2: N=3.000e+12 cm^-2
10 nm, donors 1e12, sigma +20%: N=1.000e+12 cm^-2
Gate barrier: 1.3 eV; threshold: -3.81 V
Gate 0.00 V: N=9.174e+12 cm^-2
Gate -2.00 V: N=4.232e+12 cm^-2
Gate -4.11 V: N=4.293e+07 cm^-2
Barrier field before transfer: 2.38 MV/cm
Barrier field after transfer: 0.76 MV/cm
Electrons leaking into barrier: 8.4 %
N at 30 K: 8.413e+12 cm^-2
N with 40 nm buffer instead of 25 nm: 8.480e+12 cm^-2
Thin-layer exchange energy: 0.070 eV
Exchange density shift: 1.85e+11 cm^-2
Density shift per 0.1 eV donor depth: 2.63e+11 cm^-2
Tunnel exponent before transfer: 26.0
Tunnel exponent after transfer: 80.3
Assumed attempt rate: 1e+13 s^-1
Tunnel time before, after: 2.0e-02, 7.2e+21 s
Thermal emission time at 300 K: 7.6e+13 s
Thermal emission time at 1300 K: 1.6e-07 s
Temperature for 100 s emission time: 538 K
Equilibrium N at that temperature: 8.561e+12 cm^-2
\end{verbatim}
